\section*{Hole tunnelling from silicon through oxide into nitride: problems and solutions}

\textbf{Conventions for all problems.} The axis $x$ runs from the silicon surface ($x=0$) through an oxide of thickness $t_{\mathrm{ox}}$ and then a nitride of thickness $t_{\mathrm N}$. The elementary charge $q$ is positive. The oxide field $F>0$ points along $+x$, so it drives holes out of the silicon. Both layers and the interface between them carry no charge. Hole energy is counted downwards in the usual electron energy diagram, and its zero is the silicon valence band edge at $x=0$. The tunnelling hole has this zero energy and moves along $x$. In each layer it obeys a parabolic one-band dispersion with mass $m_{\mathrm{ox}}$ or $m_{\mathrm N}$. The transmission probability $T$ is taken in the WKB form with unit prefactor,
\begin{equation}
T=e^{-S},\qquad S=2\int \kappa(x)\,dx,\qquad \kappa=\frac{\sqrt{2mU(x)}}{\hbar},
\end{equation}
where $U(x)$ is the hole barrier and the integral covers the region with $U>0$.

\subsection*{Problem 1. Fields in the two layers (3 marks)}
The relative permittivities are $\varepsilon_{\mathrm{ox}}$ and $\varepsilon_{\mathrm N}$. Find the nitride field and the voltage $V$ across the two layers in terms of $F$.

\textbf{Solution.} Without interface charge the normal component of the electric displacement is continuous, so $\varepsilon_{\mathrm{ox}}F=\varepsilon_{\mathrm N}F_{\mathrm N}$. Hence
\begin{equation}
F_{\mathrm N}=gF,\qquad g=\frac{\varepsilon_{\mathrm{ox}}}{\varepsilon_{\mathrm N}}.
\end{equation}
Without charge inside the layers each field is uniform, and the voltage drops add:
\begin{equation}
V=F\,(t_{\mathrm{ox}}+g\,t_{\mathrm N}).
\end{equation}
The silicon side is at the higher potential, because the field points away from it.

\subsection*{Problem 2. The hole barrier (5 marks)}
In the field-free stack the conduction band edges of oxide and nitride lie $c_{\mathrm{ox}}$ and $c_{\mathrm N}$ above that of silicon. The band gaps are $E_{\mathrm{Si}}$, $E_{\mathrm{ox}}$ and $E_{\mathrm N}$. Find the hole barrier $\phi_1$ from silicon to oxide and the valence band offset $\phi_2$ between oxide and nitride. Then write $U(x)$ with the field applied.

\textbf{Solution.} Measured upwards from the silicon valence edge, the oxide conduction edge lies at $E_{\mathrm{Si}}+c_{\mathrm{ox}}$. The oxide valence edge lies $E_{\mathrm{ox}}$ below that level. Its depth below the silicon valence edge is the hole barrier,
\begin{equation}
\phi_1=E_{\mathrm{ox}}-c_{\mathrm{ox}}-E_{\mathrm{Si}}.
\end{equation}
The same count for the nitride gives
\begin{equation}
\phi_{\mathrm N}=E_{\mathrm N}-c_{\mathrm N}-E_{\mathrm{Si}},\qquad \phi_2=\phi_1-\phi_{\mathrm N}.
\end{equation}
The silicon gap cancels in $\phi_2$. The case treated here has $\phi_{\mathrm N}>0$ and $\phi_2>0$, so the barrier steps down on entry into the nitride.

The field lowers the potential energy of a positive carrier along $+x$. With the fields of Problem 1,
\begin{equation}
U(x)=\begin{cases}
\phi_1-qFx, & 0<x<t_{\mathrm{ox}},\\
\phi_1-\phi_2-qFt_{\mathrm{ox}}-qgF(x-t_{\mathrm{ox}}), & t_{\mathrm{ox}}<x<t_{\mathrm{ox}}+t_{\mathrm N}.
\end{cases}
\end{equation}

\subsection*{Problem 3. A barrier that falls linearly (4 marks)}
A barrier falls from $U_a$ to $U_b\ge 0$ with constant slope $-s$, where $s>0$. Find its contribution to $S$ for a carrier of mass $m$.

\textbf{Solution.} Take $U$ as the integration variable, with $dx=-dU/s$:
\begin{equation}
2\int\kappa\,dx=\frac{2\sqrt{2m}}{\hbar s}\int_{U_b}^{U_a}U^{1/2}\,dU
=\frac{4\sqrt{2m}}{3\hbar s}\left(U_a^{3/2}-U_b^{3/2}\right).
\end{equation}
For a triangular barrier $U_b=0$ and the width is $w=U_a/s$. The contribution is then $\tfrac43\kappa_a w$, with $\kappa_a=\sqrt{2mU_a}/\hbar$.

\subsection*{Problem 4. The exit point and the field window (5 marks)}
Find the fields for which the hole crosses the whole oxide under the barrier and leaves the barrier inside the nitride.

\textbf{Solution.} Just inside the nitride the remaining barrier is
\begin{equation}
U_i=\phi_1-\phi_2-qFt_{\mathrm{ox}}.
\end{equation}
It falls with slope $-qgF$ and reaches zero at
\begin{equation}
x_e=t_{\mathrm{ox}}+\frac{U_i}{qgF}.
\end{equation}
Two conditions must hold. First, $U_i>0$ requires $qF<(\phi_1-\phi_2)/t_{\mathrm{ox}}$. Second, $x_e<t_{\mathrm{ox}}+t_{\mathrm N}$ requires $U_i<qgFt_{\mathrm N}$, that is, $\phi_1-\phi_2<qF(t_{\mathrm{ox}}+gt_{\mathrm N})$. Together,
\begin{equation}
\frac{\phi_1-\phi_2}{t_{\mathrm{ox}}+g\,t_{\mathrm N}}<qF<\frac{\phi_1-\phi_2}{t_{\mathrm{ox}}}.
\end{equation}
The oxide barrier at $x=t_{\mathrm{ox}}$ equals $U_i+\phi_2$. It is positive throughout the window, so no part of the oxide is classically allowed.

In terms of voltage, the lower limit is $qV=\phi_{\mathrm N}$: the drop across both layers matches the nitride barrier. At the upper limit the drop across the oxide alone matches it.

\subsection*{Problem 5. Modified Fowler--Nordheim tunnelling (5 marks)}
Derive $-\ln T$ in this window and examine both of its ends.

\textbf{Solution.} Apply Problem 3 to each layer. In the oxide $s=qF$, $U_a=\phi_1$ and $U_b=\phi_1-qFt_{\mathrm{ox}}$. In the nitride $s=qgF$, $U_a=U_i$ and $U_b=0$. The sum $S=S_{\mathrm{ox}}+S_{\mathrm N}$ is
\begin{equation}
\begin{aligned}
-\ln T={}&\frac{4\sqrt{2m_{\mathrm{ox}}}}{3\hbar qF}\left[\phi_1^{3/2}-(\phi_1-qFt_{\mathrm{ox}})^{3/2}\right]\\
&+\frac{4\sqrt{2m_{\mathrm N}}}{3\hbar qgF}\,(\phi_1-\phi_2-qFt_{\mathrm{ox}})^{3/2}.
\end{aligned}
\end{equation}
The first line is $S_{\mathrm{ox}}$, the second is $S_{\mathrm N}$.

At the upper end $U_i\to0$ and $S_{\mathrm N}\to0$, which leaves direct tunnelling through the oxide. Below the lower end the hole stays under the barrier across the whole nitride, and Problem 3 gives
\begin{equation}
S_{\mathrm N}=\frac{4\sqrt{2m_{\mathrm N}}}{3\hbar qgF}\left[U_i^{3/2}-(U_i-qgFt_{\mathrm N})^{3/2}\right].
\end{equation}
The second term vanishes at $U_i=qgFt_{\mathrm N}$, so the two expressions join continuously at the lower end.

\subsection*{Problem 6. Response to the field (5 marks)}
Find $dS/dF$ inside the window and show that $T$ rises with $F$.

\textbf{Solution.} Each term of $S$ has a prefactor proportional to $1/F$, which contributes $-S/F$. The remaining dependence on $F$ sits in the two brackets, through $qFt_{\mathrm{ox}}$. Define the decay constants on the two sides of the interface,
\begin{equation}
\kappa_{\mathrm{ox}}^{-}=\frac{\sqrt{2m_{\mathrm{ox}}(\phi_1-qFt_{\mathrm{ox}})}}{\hbar},\qquad
\kappa_{\mathrm N}^{+}=\frac{\sqrt{2m_{\mathrm N}U_i}}{\hbar}.
\end{equation}
Differentiation gives
\begin{equation}
\frac{dS}{dF}=-\frac1F\left[S-2t_{\mathrm{ox}}\kappa_{\mathrm{ox}}^{-}+\frac{2t_{\mathrm{ox}}}{g}\,\kappa_{\mathrm N}^{+}\right].
\end{equation}
In the oxide $\kappa$ decreases with $x$, and its smallest value is $\kappa_{\mathrm{ox}}^{-}$. Therefore $S_{\mathrm{ox}}>2t_{\mathrm{ox}}\kappa_{\mathrm{ox}}^{-}$. The other contributions to the bracket, $S_{\mathrm N}$ and the last term, are positive. The bracket is positive, $dS/dF<0$, and $T=e^{-S}$ rises with $F$.

\subsection*{Problem 7. Holes through a thin tunnel oxide (8 marks)}
A charge-trap cell has a tunnel oxide of $1.8\,\mathrm{nm}$ and a nitride of $6\,\mathrm{nm}$. The silicon gap is $E_{\mathrm{Si}}=1.12\,\mathrm{eV}$ at $300\,\mathrm K$ (compiled value listed by Wing, 2021). The dielectrics are model layers with these assumed parameters:
\begin{itemize}
\item band gaps $E_{\mathrm{ox}}=9.0\,\mathrm{eV}$ and $E_{\mathrm N}=5.0\,\mathrm{eV}$;
\item conduction band offsets $c_{\mathrm{ox}}=3.1\,\mathrm{eV}$ and $c_{\mathrm N}=2.0\,\mathrm{eV}$;
\item relative permittivities $\varepsilon_{\mathrm{ox}}=3.9$ and $\varepsilon_{\mathrm N}=7.5$;
\item hole tunnelling masses $m_{\mathrm{ox}}=0.5\,m_e$ and $m_{\mathrm N}=0.4\,m_e$, with $m_e$ the free electron mass.
\end{itemize}
(a) Find the barriers and the field window. (b) Evaluate $T$ at $F=0.7\,\mathrm{V/nm}$. (c) Compare with $F=0.5$ and $0.9\,\mathrm{V/nm}$, and identify the layer that causes most of the change.

\textbf{Solution.} (a) Problem 2 gives
\begin{equation}
\phi_1=4.78\,\mathrm{eV},\qquad \phi_2=2.90\,\mathrm{eV},\qquad \phi_1-\phi_2=1.88\,\mathrm{eV}.
\end{equation}
With $g=0.520$, the window of Problem 4 is
\begin{equation}
0.382\,\mathrm{V/nm}<F<1.04\,\mathrm{V/nm}.
\end{equation}
All three fields lie inside it, so the formula of Problem 5 applies to each.

(b) At $F=0.7\,\mathrm{V/nm}$ the voltage across the two layers is $3.44\,\mathrm V$. The hole enters the nitride with a remaining barrier $U_i=0.620\,\mathrm{eV}$ and leaves the barrier at $x_e=3.50\,\mathrm{nm}$. The exponent is
\begin{equation}
S=S_{\mathrm{ox}}+S_{\mathrm N}=26.5+5.8=32.3,
\end{equation}
which gives
\begin{equation}
\log_{10}T=-\frac{S}{\ln 10}=-14.0.
\end{equation}
The forbidden part of the nitride lowers $T$ by a factor $e^{S_{\mathrm N}}=328$ relative to $e^{-S_{\mathrm{ox}}}$. From Problem 6, the local slope is
\begin{equation}
\frac{d\log_{10}T}{dF}=15.8\,\mathrm{nm/V}.
\end{equation}

(c) The same steps at the other fields complete the table.
\begin{center}
\begin{tabular}{cccccc}
$F$ (V/nm) & $U_i$ (eV) & $x_e$ (nm) & $S_{\mathrm{ox}}$ & $S_{\mathrm N}$ & $\log_{10}T$\\ \hline
$0.5$ & $0.980$ & $5.57$ & $27.1$ & $16.1$ & $-18.8$\\
$0.7$ & $0.620$ & $3.50$ & $26.5$ & $5.8$ & $-14.0$\\
$0.9$ & $0.260$ & $2.36$ & $25.9$ & $1.2$ & $-11.8$
\end{tabular}
\end{center}
From the lowest to the highest of these fields, $T$ rises by $7.0$ decades. The fall of $S_{\mathrm N}$ supplies $93$ per cent of this rise, and the fall of $S_{\mathrm{ox}}$ supplies the rest. In this model the oxide contributes the larger part of the exponent at $F=0.7\,\mathrm{V/nm}$, while the nitride causes most of the change with field: its barrier becomes both lower and narrower as $F$ grows, whereas the oxide path keeps its length $t_{\mathrm{ox}}$.